# Cauchy Moments from Alternating Static Response Equations: verification in Python

```python
"""Cauchy moments from alternating static response equations.

Result under test, in atomic units, for a closed-shell real reference:
  M w0 = d, K w1 = w0, M w2 = w1, ... with M = A+B and K = A-B,
  S(-2) = 4 d.w0 and S(-2k-2) = 4 wk.w(k-1) for k >= 1.
A, B: singlet Hartree-Fock response matrices; d: occupied-virtual dipole.
The polarizability is alpha(omega) = sum_k S(-2k-2) omega^(2k).
System: isolated HfO2 molecule, dipole component along the O-O direction.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import gto, scf, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10
VOLUME = BOHR_ANG**3

# Molecular reference at a chosen round geometry.
bond, angle = 1.80, 110.0
half_angle = np.deg2rad(angle / 2)
y_oxygen, z_oxygen = bond * np.sin(half_angle), bond * np.cos(half_angle)
mol = gto.M(
    atom=[["Hf", (0, 0, 0)], ["O", (0, y_oxygen, z_oxygen)],
          ["O", (0, -y_oxygen, z_oxygen)]],
    basis="def2-svp", ecp={"Hf": "def2-svp"}, unit="Angstrom", verbose=0)
core_hamiltonian = scf.hf.get_hcore(mol)
dipole_ao = mol.intor("int1e_r")[1]


def run_scf(field, density=None):
    """Restricted Hartree-Fock with electronic perturbation +field*y."""
    mean_field = scf.RHF(mol)
    mean_field.conv_tol = 1e-10
    mean_field.conv_tol_grad = 1e-7
    mean_field.max_cycle = 150
    mean_field.get_hcore = lambda *args: core_hamiltonian + field * dipole_ao
    mean_field.kernel(dm0=density)
    assert mean_field.converged
    return mean_field


reference = run_scf(0.0)
density_0 = reference.make_rdm1()
n_occ = mol.nelectron // 2
occupied = reference.mo_coeff[:, :n_occ]
virtual = reference.mo_coeff[:, n_occ:]
n_vir = virtual.shape[1]
size = n_occ * n_vir
energies = reference.mo_energy
gaps = (energies[None, n_occ:] - energies[:n_occ, None]).ravel()
ovov = ao2mo.kernel(mol, (occupied, virtual, occupied, virtual),
                    compact=False).reshape(n_occ, n_vir, n_occ, n_vir)
oovv = ao2mo.kernel(mol, (occupied, occupied, virtual, virtual),
                    compact=False).reshape(n_occ, n_occ, n_vir, n_vir)
coulomb = ovov.reshape(size, size)
A = np.diag(gaps) + 2 * coulomb - oovv.transpose(0, 2, 1, 3).reshape(size, size)
B = 2 * coulomb - ovov.transpose(0, 3, 2, 1).reshape(size, size)
M, K = A + B, A - B
d = (occupied.T @ dipole_ao @ virtual).ravel()
lowest_M = np.linalg.eigvalsh(M)[0]
lowest_K = np.linalg.eigvalsh(K)[0]
assert lowest_M > 0 and lowest_K > 0


def conjugate_gradient(matrix, rhs, tolerance=1e-11):
    """Solve a positive definite system, using orbital gaps as preconditioner."""
    solution = np.zeros_like(rhs)
    residual = rhs.copy()
    scaled = residual / gaps
    direction = scaled.copy()
    weight = residual @ scaled
    for products in range(1, 301):
        image = matrix @ direction
        step = weight / (direction @ image)
        solution += step * direction
        residual -= step * image
        if np.linalg.norm(residual) < tolerance * np.linalg.norm(rhs):
            return solution, products
        scaled = residual / gaps
        new_weight = residual @ scaled
        direction = scaled + (new_weight / weight) * direction
        weight = new_weight
    raise AssertionError("conjugate gradients did not converge")


# Alternating recursion and moments from neighbouring vectors.
order = 4
w, product_counts = [], []
right_side = d
for j in range(2 * order + 1):
    right_side, count = conjugate_gradient(M if j % 2 == 0 else K, right_side)
    w.append(right_side)
    product_counts.append(count)
moments = np.array([4 * d @ w[0]]
                   + [4 * w[k] @ w[k - 1] for k in range(1, len(w))])
long_moments = np.array([4 * d @ w[2 * k] for k in range(order + 1)])

# Independent spectrum of the full problem for X and Y.
full = np.block([[A, B], [B, A]])
metric_diagonal = np.r_[np.ones(size), -np.ones(size)]
source = np.r_[d, d]
inverse_omega, modes = eigh(np.diag(metric_diagonal), full)
strength = 2 * (source @ modes)**2
spectral = np.array([np.sum(strength * inverse_omega**(2 * k))
                     for k in range(len(w))])
spectral_difference = np.max(np.abs(moments / spectral - 1))
long_difference = np.max(np.abs(long_moments / moments[:order + 1] - 1))
assert spectral_difference < 1e-8
assert long_difference < 1e-8
for k in range(order + 1):
    odd_terms = strength * inverse_omega**(2 * k + 1)
    assert abs(odd_terms.sum()) < 1e-9 * np.abs(odd_terms).sum()

positive = inverse_omega > 0
excitations = 1 / inverse_omega[positive]
oscillator = 2 * strength[positive] * excitations**2
lowest_any = excitations.min()
lowest_active = excitations[oscillator > 1e-8].min()

# The static value must also follow from self-consistent induced dipoles.
field = 0.002
electron_position = []
for signed_field in (field, -field):
    perturbed = run_scf(signed_field, density_0)
    electron_position.append(np.sum(perturbed.make_rdm1() * dipole_ao))
finite_field = -(electron_position[0] - electron_position[1]) / (2 * field)
assert abs(finite_field / moments[0] - 1) < 2e-4

# Ratios of moments bound the lowest dipole-active excitation from above.
upper_excitation = np.sqrt(moments[:-1] / moments[1:])
assert np.all(np.diff(upper_excitation) < 0)
assert np.all(upper_excitation >= lowest_active * (1 - 1e-8))


def direct_alpha(omega):
    """Polarizability from one direct frequency-dependent solve."""
    return 2 * source @ np.linalg.solve(
        full - omega * np.diag(metric_diagonal), source)


def functional_alpha(omega, n):
    """Four times the stationary functional, with trial vectors through n."""
    u = sum(omega**j * w[j] for j in range(0, n + 1, 2))
    v = sum((omega**j * w[j] for j in range(1, n + 1, 2)), np.zeros(size))
    return 4 * (2 * d @ u - u @ M @ u - v @ K @ v + 2 * omega * u @ v)


omega = 2.0 / HARTREE_EV
assert omega < lowest_any
alpha_omega = direct_alpha(omega)
lower, upper = [], []
for n in range(order + 1):
    series = sum(moments[k] * omega**(2 * k) for k in range(n + 1))
    value = functional_alpha(omega, n)
    assert abs(value / series - 1) < 1e-9
    remainder = moments[n] * omega**(2 * n + 2) / (lowest_active**2 - omega**2)
    lower.append(value)
    upper.append(series + remainder)
    assert value <= alpha_omega * (1 + 1e-10)
    assert upper[-1] >= alpha_omega * (1 - 1e-10)

# Observed error orders at two small frequencies.
frequencies = np.array([1.0, 0.5]) / HARTREE_EV
exact_response = np.array([direct_alpha(x) for x in frequencies])
functional_orders = []
for n in range(3):
    defects = exact_response - [functional_alpha(x, n) for x in frequencies]
    functional_orders.append(np.log2(defects[0] / defects[1]))
    assert abs(functional_orders[-1] - (2 * n + 2)) < 0.2
plain_values = np.array([4 * d @ (w[0] + x**2 * w[2]) for x in frequencies])
plain_defects = exact_response - plain_values
plain_order = np.log2(plain_defects[0] / plain_defects[1])
assert abs(plain_order - 4) < 0.2

# Damage the vectors toward their uncoupled approximations.
vector_errors = [(d if j == 0 else w[j - 1]) / gaps - w[j] for j in range(3)]
short_errors, corrected_errors = [], []
damage_levels = (0.01, 0.005)
for damage in damage_levels:
    t0, t1, t2 = [w[j] + damage * vector_errors[j] for j in range(3)]
    short_value = 4 * t0 @ t1
    corrected = 4 * (2 * t0 @ t1 - t1 @ K @ t1 + 2 * t2 @ (d - M @ t0))
    short_errors.append(short_value / spectral[1] - 1)
    corrected_errors.append(corrected / spectral[1] - 1)
short_ratio = short_errors[0] / short_errors[1]
corrected_ratio = corrected_errors[0] / corrected_errors[1]
assert abs(short_ratio - 2) < 0.1
assert abs(corrected_ratio - 4) < 0.05

print(f"Hf-O distance: {bond:.2f} angstrom; O-Hf-O angle: {angle:.0f} degrees")
print(f"basis functions: {mol.nao}; explicit electrons: {mol.nelectron}")
print(f"occupied, virtual orbitals: {n_occ}, {n_vir}; vector length: {size}")
print(f"lowest eigenvalue of A+B: {lowest_M * HARTREE_EV:.4f} eV")
print(f"lowest eigenvalue of A-B: {lowest_K * HARTREE_EV:.4f} eV")
for k, moment in enumerate(moments):
    converted = moment * VOLUME / HARTREE_EV**(2 * k)
    print(f"S({-2*k-2}): {converted:.7e} angstrom^3 eV^({-2*k})")
for k in range(3):
    print(f"S({-2*k-2}) converted: {moments[k]:.5f} atomic units")
print(f"finite-field S(-2): {finite_field * VOLUME:.6f} angstrom^3")
print(f"largest relative difference, recursion/spectrum: {spectral_difference:.1e}")
print(f"largest relative difference, short/long formula: {long_difference:.1e}")
print(f"solves through S({-2*order-2}), short/long: {order+1}/{2*order+1}")
print(f"matrix-vector products, short/long: "
      f"{sum(product_counts[:order+1])}/{sum(product_counts)}")
print("products in successive solves:", *product_counts)
print(f"lowest singlet excitation: {lowest_any * HARTREE_EV:.5f} eV")
print(f"lowest dipole-active excitation: {lowest_active * HARTREE_EV:.5f} eV")
for k, bound in enumerate(upper_excitation, start=1):
    print(f"upper bound sqrt[S({-2*k})/S({-2*k-2})]: {bound*HARTREE_EV:.5f} eV")
print(f"frequency for bounds: {omega * HARTREE_EV:.2f} eV")
print(f"direct alpha at this frequency: {alpha_omega * VOLUME:.7f} angstrom^3")
for n in range(order + 1):
    print(f"order n={n}, lower/upper alpha: {lower[n]*VOLUME:.7f} / "
          f"{upper[n]*VOLUME:.7f} angstrom^3")
print("frequencies for error orders:", *(frequencies * HARTREE_EV), "eV")
for n, observed in enumerate(functional_orders):
    print(f"observed functional error order, n={n}: {observed:.3f}")
print(f"observed plain-product error order, n=2: {plain_order:.3f}")
for level, short, corrected in zip(damage_levels, short_errors, corrected_errors):
    print(f"damage {level:.3f}, relative S(-4) error short/corrected: "
          f"{short:.3e} / {corrected:.3e}")
print(f"error ratio on halving damage, short/corrected: "
      f"{short_ratio:.3f} / {corrected_ratio:.3f}")
print("finished without a failed check")
```

It prints:

```
Hf-O distance: 1.80 angstrom; O-Hf-O angle: 110 degrees
basis functions: 60; explicit electrons: 28
occupied, virtual orbitals: 14, 46; vector length: 644
lowest eigenvalue of A+B: 3.6548 eV
lowest eigenvalue of A-B: 3.5839 eV
S(-2): 6.3559615e+00 angstrom^3 eV^(0)
S(-4): 6.8942309e-02 angstrom^3 eV^(-2)
S(-6): 2.0849915e-03 angstrom^3 eV^(-4)
S(-8): 1.1011556e-04 angstrom^3 eV^(-6)
S(-10): 7.2197512e-06 angstrom^3 eV^(-8)
S(-12): 5.1398210e-07 angstrom^3 eV^(-10)
S(-14): 3.7857713e-08 angstrom^3 eV^(-12)
S(-16): 2.8309207e-09 angstrom^3 eV^(-14)
S(-18): 2.1319614e-10 angstrom^3 eV^(-16)
S(-2) converted: 42.89215 atomic units
S(-4) converted: 344.49566 atomic units
S(-6) converted: 7714.42492 atomic units
finite-field S(-2): 6.356327 angstrom^3
largest relative difference, recursion/spectrum: 6.6e-14
largest relative difference, short/long formula: 1.4e-13
solves through S(-10), short/long: 5/9
matrix-vector products, short/long: 102/182
products in successive solves: 22 18 22 18 22 18 22 18 22
lowest singlet excitation: 3.63126 eV
lowest dipole-active excitation: 3.63126 eV
upper bound sqrt[S(-2)/S(-4)]: 9.60169 eV
upper bound sqrt[S(-4)/S(-6)]: 5.75030 eV
upper bound sqrt[S(-6)/S(-8)]: 4.35139 eV
upper bound sqrt[S(-8)/S(-10)]: 3.90538 eV
upper bound sqrt[S(-10)/S(-12)]: 3.74789 eV
upper bound sqrt[S(-12)/S(-14)]: 3.68465 eV
upper bound sqrt[S(-14)/S(-16)]: 3.65690 eV
upper bound sqrt[S(-16)/S(-18)]: 3.64396 eV
frequency for bounds: 2.00 eV
direct alpha at this frequency: 6.6747341 angstrom^3
order n=0, lower/upper alpha: 6.3559615 / 9.1236171 angstrom^3
order n=1, lower/upper alpha: 6.6317308 / 6.7518124 angstrom^3
order n=2, lower/upper alpha: 6.6650906 / 6.6796169 angstrom^3
order n=3, lower/upper alpha: 6.6721380 / 6.6752068 angstrom^3
order n=4, lower/upper alpha: 6.6739863 / 6.6747911 angstrom^3
frequencies for error orders: 1.0 0.5 eV
observed functional error order, n=0: 2.034
observed functional error order, n=1: 4.060
observed functional error order, n=2: 6.075
observed plain-product error order, n=2: 4.060
damage 0.010, relative S(-4) error short/corrected: -7.424e-03 / -5.803e-05
damage 0.005, relative S(-4) error short/corrected: -3.715e-03 / -1.451e-05
error ratio on halving damage, short/corrected: 1.998 / 4.000
finished without a failed check
```
